# Comment: why the L3:L2 ratio departs from 2:1 in Ca, Sc and Ti ions: a numerical check

```python
"""
Result under test: for 2p^6 d^0 -> 2p^5 d^1 absorption the L3:L2 ratio is
    R = (W - kappa + Delta/3) / (W + kappa - Delta/3),
    W^2 = Delta^2 + kappa^2 - 2 kappa Delta/3,
    kappa = 4 G1/3 - 3 F2/10,
in a model with one bright channel per edge.
Delta = 3 zeta/2 is the 2p spin-orbit splitting; F2 and G1 are the direct
and exchange Slater integrals between 2p and the valence d orbital.
Independent road: diagonalization of all 60 p^5 d^1 determinants with
two-electron integrals from pyscf. Internal energies are in hartree.
Orbitals: spherical exchange-only local-density calculation in Gaussians.
"""
import numpy as np
from scipy import constants
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh
from pyscf import gto, dft

EV = constants.value("Hartree energy in eV")
ALPHA = constants.fine_structure
x = np.linspace(np.log(1e-5), np.log(60.0), 3001)
r = np.exp(x)
weight = r * (x[1] - x[0])
EXPONENTS = {0: np.geomspace(0.05, 3e5, 20),
             1: np.geomspace(0.04, 2e4, 17),
             2: np.geomspace(0.02, 400.0, 13)}


def running_integral(f):
    return cumulative_trapezoid(f, x, initial=0.0)


def make_radial_basis(l):
    a = EXPONENTS[l][:, None]
    gauss = np.exp(-a * r**2)
    u = r**(l + 1) * gauss
    du = r**l * (l + 1 - 2 * a * r**2) * gauss
    norm = np.sqrt((u**2 * weight).sum(axis=1))[:, None]
    u, du = u / norm, du / norm
    overlap = (u * weight) @ u.T
    kinetic = 0.5 * ((du * weight) @ du.T
                     + l * (l + 1) * (u * weight / r**2) @ u.T)
    return u, overlap, kinetic


BASIS = {l: make_radial_basis(l) for l in (0, 1, 2)}


def radial_orbitals(l, potential):
    u, overlap, kinetic = BASIS[l]
    energy, coef = eigh(kinetic + (u * weight * potential) @ u.T, overlap)
    return energy, coef, coef.T @ u


def electron_potential(density):
    """Hartree plus local exchange potential, and its radial derivative."""
    charge = running_integral(density * r)
    outer = running_integral(density)
    v_exchange = -(3 * density / (4 * np.pi * r**2) / np.pi)**(1 / 3)
    value = charge / r + outer[-1] - outer + v_exchange
    slope = -charge / r**2 + np.gradient(v_exchange, x) / r
    return value, slope


def solve_ion(Z, occupation):
    electrons = sum(sum(n) for n in occupation.values())
    screen = (electrons - 1) * (1 - np.exp(-1.2 * Z**(1 / 3) * r)) / r
    for _ in range(400):
        orbitals = {l: radial_orbitals(l, -Z / r + screen) for l in occupation}
        density = sum(n * orbitals[l][2][k]**2
                      for l in occupation for k, n in enumerate(occupation[l]))
        new_screen, slope = electron_potential(density)
        change = np.max(np.abs(new_screen - screen))
        if change < 1e-6:
            break
        screen = screen + 0.4 * (new_screen - screen)
    assert change < 1e-6, "self-consistency not reached"
    return orbitals, Z / r**2 + slope


def spin_orbit_constant(u, dVdr):
    return 0.5 * ALPHA**2 * np.sum(u**2 * dVdr / r * weight)


def slater_integral(k, pair1, pair2):
    inner = running_integral(pair1 * r**(k + 1))
    outer = running_integral(pair1 / r**k)
    pot = inner / r**(k + 1) + (outer[-1] - outer) * r**k
    return np.sum(pot * pair2 * weight)


def determinant_operators(coef_p, coef_d):
    """Operators in the 60 states (p hole i, spin s; d electron a, spin t)."""
    shells = [[l] + [[float(a), float(c)] for a, c in zip(EXPONENTS[l], cf)]
              for l, cf in ((1, coef_p), (2, coef_d))]
    mol = gto.M(atom="He 0 0 0", basis={"He": shells}, verbose=0)
    p, d = slice(0, 3), slice(3, 8)
    eri = mol.intor("int2e", aosym="s1").reshape(8, 8, 8, 8)
    L = -1j * mol.intor("int1e_cg_irxp", comp=3)
    commutator = L[0] @ L[1] - L[1] @ L[0]
    # The commutation rule fixes the overall sign of angular momentum.
    L = L * np.sign(np.trace(commutator @ (1j * L[2]).conj().T).real)
    assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2], atol=1e-6)
    S = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                        [[1, 0], [0, -1]]])
    i2, i3, i5 = np.eye(2), np.eye(3), np.eye(5)
    out = "->isatjubv"
    direct = -np.einsum("abij,su,tv" + out, eri[d, d, p, p], i2, i2)
    exchange = np.einsum("aijb,ts,uv" + out, eri[d, p, p, d], i2, i2)
    so_hole = -np.einsum("kji,kus,ab,tv" + out, L[:, p, p], S, i5, i2)
    so_d = np.einsum("kab,ktv,ij,su" + out, L[:, d, d], S, i3, i2)
    z = mol.intor("int1e_r", comp=3)[2]
    dipole = np.einsum("ai,st->isat", z[d, p], i2).reshape(60)
    matrices = [m.reshape(60, 60) for m in (direct, exchange, so_hole, so_d)]
    return matrices, dipole / np.linalg.norm(dipole)


def dipole_lines(H, dipole):
    energy, vec = np.linalg.eigh(H)
    strength = np.abs(vec.conj().T @ dipole)**2
    groups = np.split(np.arange(len(energy)),
                      np.where(np.diff(energy) > 1e-6)[0] + 1)
    lines = np.array([[energy[g].mean(), strength[g].sum()] for g in groups])
    return lines[lines[:, 1] > 1e-9]


def edge_ratio(H, dipole):
    lines = dipole_lines(H, dipole)
    return lines[:-1, 1].sum() / lines[-1, 1]


V = np.sqrt([2 / 3, 1 / 3])


def two_channel(kappa, delta):
    energy, vec = np.linalg.eigh(np.diag([0.0, delta]) + kappa * np.outer(V, V))
    strength = (V @ vec)**2
    return energy, strength, vec[1, 1]**2


def ratio_formula(kappa, delta):
    W = np.sqrt(delta**2 + kappa**2 - 2 * kappa * delta / 3)
    return (W - kappa + delta / 3) / (W + kappa - delta / 3)


# Closed formula and its limits against diagonalization of the 2x2 matrix.
for k in (-0.8, -0.1, 0.0, 0.2, 1 / 3, 0.7, 1.5, 4.0):
    e, s, _ = two_channel(k, 1.0)
    assert abs(s[0] / s[1] - ratio_formula(k, 1.0)) < 1e-10
    assert abs(e[1] - e[0] - np.sqrt(1 + k * k - 2 * k / 3)) < 1e-12
    step = 1e-5
    slope = (two_channel(k + step, 1.0)[0][1]
             - two_channel(k - step, 1.0)[0][1]) / (2 * step)
    assert abs(slope - s[1]) < 1e-8
s = two_channel(1 / 3, 1.0)[1]
assert abs(s[0] / s[1] - 1) < 1e-10
s = two_channel(1e-4, 1.0)[1]
assert abs((s[0] / s[1] - 2) / 1e-4 + 4) < 1e-2

print("Two-channel model, ratio R = L3/L2 (dimensionless)")
for k in (-0.1, 0.0, 0.1, 1 / 3, 0.5, 1.0):
    s = two_channel(k, 1.0)[1]
    print(f"  kappa/Delta = {k:6.3f}: R = {s[0] / s[1]:.3f}")

# Pauli splitting against the Dirac energies of one-electron ions.
for Z, bound in ((22, 0.03), (40, 0.08)):
    u2p = radial_orbitals(1, -Z / r)[2][0]
    pauli = 1.5 * spin_orbit_constant(u2p, Z / r**2)
    za = Z * ALPHA
    dirac = [(1 + (za / (2 - j + np.sqrt(j * j - za**2)))**2)**-0.5 / ALPHA**2
             for j in (1, 2)]
    error = pauli / (dirac[1] - dirac[0]) - 1
    assert abs(error) < bound
    print(f"Pauli 2p splitting error, one-electron Z={Z}: {100 * error:.1f} %")

# Radial local-density solver against pyscf for closed-shell Ca2+.
own = solve_ion(20, {0: [2, 2, 2], 1: [6, 6]})[0][1][0][0]
primitives = [[l, [float(a), 1.0]] for l in (0, 1) for a in EXPONENTS[l]]
calcium = gto.M(atom="Ca 0 0 0", charge=2, basis={"Ca": primitives}, verbose=0)
mf = dft.RKS(calcium)
mf.xc = "lda,"
mf.kernel()
assert mf.converged and abs(own - mf.mo_energy[2:5].mean()) < 2e-3
print(f"Ca2+ ground-state 2p level, radial solver: {own * EV:.2f} eV")
print(f"Ca2+ ground-state 2p level, pyscf: {mf.mo_energy[2] * EV:.2f} eV")

light = {0: [2, 2, 2], 1: [5, 6], 2: [1]}
heavy = {0: [2, 2, 2, 2], 1: [5, 6, 6], 2: [10, 1]}
for name, Z, occ in (("Ca2+", 20, light), ("Sc3+", 21, light),
                     ("Ti4+", 22, light), ("Zr4+", 40, heavy)):
    orbitals, dVdr = solve_ion(Z, occ)
    nd = len(occ[2]) - 1
    up, ud = orbitals[1][2][0], orbitals[2][2][nd]
    zeta, zeta_d = (spin_orbit_constant(u, dVdr) for u in (up, ud))
    F0, F2 = (slater_integral(k, up**2, ud**2) for k in (0, 2))
    G1 = slater_integral(1, up * ud, up * ud)
    delta, kappa = 1.5 * zeta, 4 * G1 / 3 - 0.3 * F2
    (direct, exchange, so_hole, so_d), dip = determinant_operators(
        orbitals[1][1][:, 0], orbitals[2][1][:, nd])
    so = zeta * so_hole
    coulomb = direct + exchange
    full = so + coulomb

    # Three J=1 states: singlet P, its spin-orbit partner, and a dark state.
    a, b = zeta / np.sqrt(2), np.sqrt(3) * F2 / 10
    three = np.array([[-F2 / 5 + 4 * G1 / 3, a, 0],
                      [a, F2 / 10 + zeta / 2, b],
                      [0, b, -F2 / 10 - zeta / 2]])
    e3, v3 = np.linalg.eigh(three)
    lines = dipole_lines(full, dip)
    assert len(lines) == 3
    assert np.allclose(lines[:, 0], e3 - F0, atol=2e-4)
    assert np.allclose(lines[:, 1], v3[0]**2, atol=2e-3)

    # Projection of the 60-state Hamiltonian onto one bright state per edge.
    P2 = (so_hole + 0.5 * np.eye(60)) / 1.5
    P3 = np.eye(60) - P2
    assert np.allclose(P2 @ P2, P2, atol=1e-6)
    bright = np.array([P3 @ dip, P2 @ dip]).T
    bright = bright / np.linalg.norm(bright, axis=0)
    projected = bright.conj().T @ full @ bright
    model = (np.diag([-zeta / 2, zeta]) + kappa * np.outer(V, V)
             + (F2 / 10 - F0) * np.eye(2))
    assert np.allclose(projected, model, atol=2e-4)

    # Causes: no coupling, no coupling between edges, single terms.
    assert abs(edge_ratio(so, dip) - 2) < 1e-5
    unmixed = so + P3 @ coulomb @ P3 + P2 @ coulomb @ P2
    R_unmixed = edge_ratio(unmixed, dip)
    assert abs(R_unmixed - 2) < 1e-5
    R_full = edge_ratio(full, dip)
    R_direct, R_exchange = (edge_ratio(so + m, dip) for m in (direct, exchange))
    assert R_direct > 2 > R_full > R_exchange
    R_with_d = edge_ratio(full + zeta_d * so_d, dip)
    assert abs(R_with_d - R_full) < 0.05
    e2, s2, share = two_channel(kappa, delta)
    R_two = s2[0] / s2[1]
    assert abs(R_two - R_full) < 0.1
    assert (R_full < 1.5) if Z < 30 else (abs(R_full - 2) < 0.2)

    print(f"{name}: zeta(2p) = {zeta * EV:.3f} eV, Delta = {delta * EV:.3f} eV,"
          f" zeta(d) = {zeta_d * EV:.3f} eV")
    print(f"  F0 = {F0 * EV:.2f} eV, F2 = {F2 * EV:.3f} eV,"
          f" G1 = {G1 * EV:.3f} eV")
    print(f"  kappa = {kappa * EV:.3f} eV, kappa/Delta = {kappa / delta:.3f},"
          f" edge-mixing element = {np.sqrt(2) * kappa / 3 * EV:.3f} eV")
    print(f"  two-channel lines above bare L3: {e2[0] * EV:.3f} eV and"
          f" {e2[1] * EV:.3f} eV, separation W = {(e2[1] - e2[0]) * EV:.3f} eV")
    print(f"  two-channel strengths: L3 {s2[0]:.3f}, L2 {s2[1]:.3f};"
          f" 2p1/2-hole share of upper line {share:.3f}")
    print("  60-state strengths, rising energy: "
          + ", ".join(f"{q:.4f}" for q in lines[:, 1]))
    print(f"  R: two-channel {R_two:.3f}, 60-state {R_full:.3f},"
          f" 60-state with d spin-orbit {R_with_d:.3f}")
    print(f"  60-state R: direct only {R_direct:.3f}, exchange only"
          f" {R_exchange:.3f}, edge mixing deleted {R_unmixed:.3f}")

print("every check passed")
```

It prints:

```
Two-channel model, ratio R = L3/L2 (dimensionless)
  kappa/Delta = -0.100: R = 2.434
  kappa/Delta =  0.000: R = 2.000
  kappa/Delta =  0.100: R = 1.632
  kappa/Delta =  0.333: R = 1.000
  kappa/Delta =  0.500: R = 0.703
  kappa/Delta =  1.000: R = 0.268
Pauli 2p splitting error, one-electron Z=22: -1.6 %
Pauli 2p splitting error, one-electron Z=40: -5.4 %
Ca2+ ground-state 2p level, radial solver: -347.59 eV
Ca2+ ground-state 2p level, pyscf: -347.64 eV
Ca2+: zeta(2p) = 2.551 eV, Delta = 3.827 eV, zeta(d) = 0.015 eV
  F0 = 23.24 eV, F2 = 3.927 eV, G1 = 2.727 eV
  kappa = 2.458 eV, kappa/Delta = 0.642, edge-mixing element = 1.159 eV
  two-channel lines above bare L3: 1.244 eV and 5.041 eV, separation W = 3.797 eV
  two-channel strengths: L3 0.344, L2 0.656; 2p1/2-hole share of upper line 0.896
  60-state strengths, rising energy: 0.0082, 0.3487, 0.6431
  R: two-channel 0.525, 60-state 0.555, 60-state with d spin-orbit 0.548
  60-state R: direct only 3.837, exchange only 0.292, edge mixing deleted 2.000
Sc3+: zeta(2p) = 3.197 eV, Delta = 4.795 eV, zeta(d) = 0.026 eV
  F0 = 27.71 eV, F2 = 5.268 eV, G1 = 3.849 eV
  kappa = 3.551 eV, kappa/Delta = 0.741, edge-mixing element = 1.674 eV
  two-channel lines above bare L3: 1.711 eV and 6.636 eV, separation W = 4.925 eV
  two-channel strengths: L3 0.302, L2 0.698; 2p1/2-hole share of upper line 0.867
  60-state strengths, rising energy: 0.0071, 0.3069, 0.6860
  R: two-channel 0.432, 60-state 0.458, 60-state with d spin-orbit 0.450
  60-state R: direct only 4.019, exchange only 0.238, edge mixing deleted 2.000
Ti4+: zeta(2p) = 3.959 eV, Delta = 5.938 eV, zeta(d) = 0.040 eV
  F0 = 31.60 eV, F2 = 6.503 eV, G1 = 4.932 eV
  kappa = 4.626 eV, kappa/Delta = 0.779, edge-mixing element = 2.180 eV
  two-channel lines above bare L3: 2.186 eV and 8.378 eV, separation W = 6.192 eV
  two-channel strengths: L3 0.286, L2 0.714; 2p1/2-hole share of upper line 0.855
  60-state strengths, rising energy: 0.0066, 0.2912, 0.7022
  R: two-channel 0.401, 60-state 0.424, 60-state with d spin-orbit 0.415
  60-state R: direct only 4.011, exchange only 0.224, edge mixing deleted 2.000
Zr4+: zeta(2p) = 55.553 eV, Delta = 83.329 eV, zeta(d) = 0.108 eV
  F0 = 22.11 eV, F2 = 1.782 eV, G1 = 1.488 eV
  kappa = 1.450 eV, kappa/Delta = 0.017, edge-mixing element = 0.683 eV
  two-channel lines above bare L3: 0.961 eV and 83.818 eV, separation W = 82.857 eV
  two-channel strengths: L3 0.659, L2 0.341; 2p1/2-hole share of upper line 1.000
  60-state strengths, rising energy: 0.0113, 0.6476, 0.3411
  R: two-channel 1.931, 60-state 1.931, 60-state with d spin-orbit 1.931
  60-state R: direct only 2.026, exchange only 1.907, edge mixing deleted 2.000
every check passed
```
